# Peak Cohesive Traction in Rigid Cleavage and the Cracking of AlN Films: verification in Python

```python
"""Peak cohesive traction of rigid cleavage from the universal binding curve.

Result under test: if the energy per area at opening d is
    E(d) = 2 g [1 - (1 + d/l) exp(-d/l)],
the traction dE/dd peaks at d = l with the value 2 g / (e l).
g: unrelaxed surface energy of each face; l: decay length.
Units: nm, GPa, J/m^2 (1 GPa nm = 1 J/m^2 = 1 N/m), K.
Example: AlN film on thick silicon, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Rough typical inputs
surface_energy = 2.5        # J/m^2, each face, unrelaxed
decay = 0.06                # nm
young = 340.0               # GPa
poisson = 0.25
expansion_difference = 1.5e-6   # 1/K, film minus substrate, mean
growth_temperature = 1350.0     # K
use_temperature = 300.0         # K
lattice_a, lattice_c = 0.311, 0.498   # nm
relaxation_fraction = 0.15      # part of surface energy lost on relaxing
growth_stress = 0.5             # GPa, tension already present at growth
work = 2 * surface_energy


def binding(d):
    x = d / decay
    return work * (1 - (1 + x) * np.exp(-x))


def slope(energy, d, step=1e-5):
    return (energy(d + step) - energy(d - step)) / (2 * step)


def curvature(energy, step=1e-4):
    return (energy(step) - 2 * energy(0.0) + energy(-step)) / step**2


def traction(d):
    return work * d / decay**2 * np.exp(-d / decay)


# Peak from the energy alone, against the closed result
search = minimize_scalar(lambda d: -slope(binding, d),
                         bounds=(0.0, 10 * decay), method="bounded",
                         options={"xatol": 1e-9})
peak = work / (np.e * decay)
assert close(search.x, decay, 1e-3)
assert close(-search.fun, peak, 1e-6)
for d in (0.01, 0.05, 0.13, 0.3):
    assert close(slope(binding, d), traction(d), 1e-5)
assert close(quad(traction, 0, 40 * decay)[0], work, 1e-8)
energy_share = binding(decay) / work
assert close(quad(traction, 0, decay)[0] / work, 1 - 2 / np.e, 1e-8)
stiffness = work / decay**2
assert close(curvature(binding), stiffness, 1e-4)

# Rigid-cut stiffness and bulk elastic constant from explicit plane sums
springs = {1: 1.0, 2: 0.1}
plane_spacing = lattice_a * np.sqrt(3) / 2


def chain_energy(displacement):
    total = 0.0
    for i in range(len(displacement)):
        for n, k in springs.items():
            if i + n < len(displacement):
                total += 0.5 * k * (displacement[i + n] - displacement[i])**2
    return total


cut = np.where(np.arange(12) >= 6, 1.0, 0.0)
cut_stiffness = 2 * chain_energy(cut)
strain_trial = 0.01
ramp = np.arange(13) * strain_trial * plane_spacing
energy_per_plane = chain_energy(ramp) - chain_energy(ramp[:-1])
bulk_constant = 2 * energy_per_plane / (strain_trial**2 * plane_spacing)
cut_to_bulk = cut_stiffness * plane_spacing / bulk_constant
sum_ratio = (sum(n * k for n, k in springs.items())
             / sum(n**2 * k for n, k in springs.items()))
assert close(cut_to_bulk, sum_ratio, 1e-9)

# Other curves with the same work of separation and initial stiffness
morse_length = np.sqrt(2) * decay
sine_range = np.pi * decay / np.sqrt(2)


def morse(d):
    return work * (1 - np.exp(-d / morse_length))**2


def sine_law(d):
    return 0.5 * work * (1 - np.cos(np.pi * d / sine_range))


assert close(curvature(morse), stiffness, 1e-4)
assert close(curvature(sine_law), stiffness, 1e-4)
assert close(morse(40 * decay), work, 1e-8)
assert close(sine_law(sine_range), work, 1e-12)
opening_grid = np.linspace(0.0, sine_range, 20001)
morse_peak = np.max(slope(morse, opening_grid))
sine_peak = np.max(slope(sine_law, opening_grid))
assert close(morse_peak, work / (2 * np.sqrt(2) * decay), 1e-5)
assert close(sine_peak, np.sqrt(2) * surface_energy / decay, 1e-5)

# Isotropic elasticity: uniaxial-strain constant and biaxial film stress
shear = young / (2 * (1 + poisson))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
uniaxial_constant = lame + 2 * shear
plane_strain_modulus = young / (1 - poisson**2)
cooling = growth_temperature - use_temperature
mismatch_strain = expansion_difference * cooling
film_stress = young / (1 - poisson) * mismatch_strain
compliance = (np.full((3, 3), -poisson)
              + (1 + poisson) * np.eye(3)) / young
hooke = np.linalg.inv(compliance)
normal_strain = brentq(
    lambda e: (hooke @ [mismatch_strain, mismatch_strain, e])[2], -1, 1,
    xtol=1e-15)
film_check = hooke @ [mismatch_strain, mismatch_strain, normal_strain]
assert close(film_check[0], film_stress, 1e-8)
assert close(hooke[0, 0], uniaxial_constant, 1e-10)

# A long elastic body in series turns separation into a jump
jump_length = np.e**2 * uniaxial_constant * decay**2 / work


def stationary_count(body_length):
    extension = 2 * decay + body_length * traction(2 * decay) / uniaxial_constant
    d = np.linspace(0.0003, 1.0, 20011)
    total = (binding(d)
             + uniaxial_constant * (extension - d)**2 / (2 * body_length))
    signs = np.sign(np.diff(total))
    return int(np.sum(signs[1:] != signs[:-1]))


assert stationary_count(0.8 * jump_length) == 1
assert stationary_count(1.3 * jump_length) == 3

# Opening of a perfect plane under the thermal stress
stress_ratio = film_stress / peak
small_opening = -decay * lambertw(-stress_ratio / np.e, 0).real
opening_check = brentq(lambda d: slope(binding, d) - film_stress, 0, decay,
                       xtol=1e-14)
assert close(small_opening, opening_check, 1e-5)


# Crack of half-length a under remote tension, plane strain, upper half-plane
def crack_displacement(x, y, a, stress):
    z = x + 1j * y
    root = np.sqrt(z - a) * np.sqrt(z + a)
    field = z / root
    kappa = 3 - 4 * poisson
    u = (kappa - 1) / 2 * root.real - y * field.imag
    v = (kappa + 1) / 2 * root.imag - y * field.real
    return stress * np.array([u, v]) / (2 * shear)


def crack_stress(x, y):
    h = 1e-4
    dx = (crack_displacement(x + h, y, 1.0, 1.0)
          - crack_displacement(x - h, y, 1.0, 1.0)) / (2 * h)
    dy = (crack_displacement(x, y + h, 1.0, 1.0)
          - crack_displacement(x, y - h, 1.0, 1.0)) / (2 * h)
    trace = dx[0] + dy[1]
    return np.array([lame * trace + 2 * shear * dx[0],
                     lame * trace + 2 * shear * dy[1],
                     shear * (dx[1] + dy[0])])


h = 1e-3
for x, y in ((0.7, 0.6), (-1.4, 0.8), (0.1, 1.2)):
    sx = (crack_stress(x + h, y) - crack_stress(x - h, y)) / (2 * h)
    sy = (crack_stress(x, y + h) - crack_stress(x, y - h)) / (2 * h)
    assert abs(sx[0] + sy[2]) < 1e-4 and abs(sx[2] + sy[1]) < 1e-4
face = crack_stress(0.3, 1e-3)
assert abs(face[1]) < 1e-4 and abs(face[2]) < 1e-4
far = crack_stress(0.0, 200.0)
assert abs(far[1] - 1) < 1e-3 and abs(far[2]) < 1e-3


def released_energy(a, stress):
    count = 400
    angle = -np.pi / 2 + (np.arange(count) + 0.5) * np.pi / count
    x = a * np.sin(angle)
    gap = 2 * crack_displacement(x, 1e-12 * a, a, stress)[1]
    return 0.5 * stress * np.sum(gap * a * np.cos(angle)) * np.pi / count


middle_gap = 2 * crack_displacement(0.3, 1e-12, 1.0, 1.0)[1]
assert close(middle_gap, 4 / plane_strain_modulus * np.sqrt(1 - 0.3**2), 1e-6)
assert close(released_energy(1.0, 1.0), np.pi / plane_strain_modulus, 1e-5)


def critical_flaw(separation_work, stress):
    return separation_work * plane_strain_modulus / (np.pi * stress**2)


flaw = critical_flaw(work, film_stress)
barrier = minimize_scalar(
    lambda a: released_energy(a, film_stress) - 2 * work * a,
    bounds=(0.1 * flaw, 5 * flaw), method="bounded",
    options={"xatol": 1e-4})
assert close(barrier.x, flaw, 1e-3)
flaw_relaxed = critical_flaw(work * (1 - relaxation_fraction), film_stress)
flaw_growth = critical_flaw(work, film_stress + growth_stress)
process_length = plane_strain_modulus * work / peak**2

# Thermal and zero-point motion of one surface cell across the plane
cell_area = lattice_a * lattice_c
cell_spring = stiffness * cell_area          # N/m
cell_mass = 2 * (26.98 + 14.01) * const.atomic_mass
frequency = np.sqrt(cell_spring / (cell_mass / 2))
thermal_energy = const.k * use_temperature
quantum_ratio = const.hbar * frequency / thermal_energy
quantum_factor = quantum_ratio / 2 / np.tanh(quantum_ratio / 2)
levels = np.arange(400) + 0.5
weights = np.exp(-quantum_ratio * levels)
level_mean = quantum_ratio * np.sum(levels * weights) / np.sum(weights)
assert close(level_mean, quantum_factor, 1e-9)
rms_opening = np.sqrt(quantum_factor * thermal_energy / cell_spring) * 1e9
nodes, node_weights = np.polynomial.hermite_e.hermegauss(40)
node_weights = node_weights / np.sum(node_weights)
smeared = minimize_scalar(
    lambda d: -np.sum(node_weights * traction(d + rms_opening * nodes)),
    bounds=(0, 5 * decay), method="bounded", options={"xatol": 1e-9})
thermal_factor = np.exp(-rms_opening**2 / (2 * decay**2))
assert close(-smeared.fun / peak, thermal_factor, 1e-7)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical values, AlN film on silicon)")
show("surface energy g, each face", surface_energy, "J/m^2")
show("decay length l", decay, "nm")
show("Young modulus", young, "GPa")
show("Poisson ratio", poisson)
show("expansion difference", expansion_difference, "1/K")
show("growth temperature", growth_temperature, "K")
show("temperature of use", use_temperature, "K")
show("lattice constant a", lattice_a, "nm")
show("lattice constant c", lattice_c, "nm")
print("COHESIVE CURVE")
show("work of separation 2g", work, "J/m^2")
show("peak traction, closed formula", peak, "GPa")
show("peak traction, from energy differences", -search.fun, "GPa")
show("opening at peak, from energy differences", search.x, "nm")
show("share of 2g spent at the peak", energy_share)
show("initial stiffness 2g/l^2", stiffness, "GPa/nm")
show("m-plane repeat spacing s", plane_spacing, "nm")
show("stiffness times spacing", stiffness * plane_spacing, "GPa")
show("uniaxial-strain elastic constant C", uniaxial_constant, "GPa")
show("test chain, second/first spring", springs[2] / springs[1])
show("test chain, K s / C", cut_to_bulk)
show("Morse peak, same 2g and stiffness", morse_peak, "GPa")
show("sine-law peak, same 2g and stiffness", sine_peak, "GPa")
show("length of a linear elastic body above which separation jumps", jump_length, "nm")
print("THERMAL STRESS AND FLAWS")
show("cooling interval", cooling, "K")
show("mismatch strain", mismatch_strain)
show("biaxial modulus", young / (1 - poisson), "GPa")
show("thermal film stress", film_stress, "GPa")
show("peak traction / film stress", 1 / stress_ratio)
show("opening of perfect plane at film stress", small_opening * 1e3, "pm")
show("plane-strain modulus", plane_strain_modulus, "GPa")
show("critical flaw half-length", flaw, "nm")
show("cohesive length Y' 2g / peak^2", process_length, "nm")
print("NEGLECTED EFFECTS")
show("assumed surface relaxation", 100 * relaxation_fraction, "%")
show("flaw half-length with relaxed faces", flaw_relaxed, "nm")
show("assumed tensile growth stress", growth_stress, "GPa")
show("flaw half-length with growth stress", flaw_growth, "nm")
show("surface cell area", cell_area, "nm^2")
show("cell spring constant", cell_spring, "N/m")
show("oscillator quantum / kT", quantum_ratio)
show("quantum factor on the variance", quantum_factor)
show("rms opening fluctuation", rms_opening * 1e3, "pm")
show("peak lowered by thermal motion, if held at unloaded-plane stiffness", 100 * (1 - thermal_factor), "%")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough typical values, AlN film on silicon)
surface energy g, each face: 2.5 J/m^2
decay length l: 0.06 nm
Young modulus: 340 GPa
Poisson ratio: 0.25
expansion difference: 1.5e-06 1/K
growth temperature: 1350 K
temperature of use: 300 K
lattice constant a: 0.311 nm
lattice constant c: 0.498 nm
COHESIVE CURVE
work of separation 2g: 5 J/m^2
peak traction, closed formula: 30.66 GPa
peak traction, from energy differences: 30.66 GPa
opening at peak, from energy differences: 0.06 nm
share of 2g spent at the peak: 0.2642
initial stiffness 2g/l^2: 1389 GPa/nm
m-plane repeat spacing s: 0.2693 nm
stiffness times spacing: 374.1 GPa
uniaxial-strain elastic constant C: 408 GPa
test chain, second/first spring: 0.1
test chain, K s / C: 0.8571
Morse peak, same 2g and stiffness: 29.46 GPa
sine-law peak, same 2g and stiffness: 58.93 GPa
length of a linear elastic body above which separation jumps: 2.171 nm
THERMAL STRESS AND FLAWS
cooling interval: 1050 K
mismatch strain: 0.001575
biaxial modulus: 453.3 GPa
thermal film stress: 0.714 GPa
peak traction / film stress: 42.94
opening of perfect plane at film stress: 0.5185 pm
plane-strain modulus: 362.7 GPa
critical flaw half-length: 1132 nm
cohesive length Y' 2g / peak^2: 1.929 nm
NEGLECTED EFFECTS
assumed surface relaxation: 15 %
flaw half-length with relaxed faces: 962.4 nm
assumed tensile growth stress: 0.5 GPa
flaw half-length with growth stress: 391.6 nm
surface cell area: 0.1549 nm^2
cell spring constant: 215.1 N/m
oscillator quantum / kT: 1.431
quantum factor on the variance: 1.165
rms opening fluctuation: 4.737 pm
peak lowered by thermal motion, if held at unloaded-plane stiffness: 0.3111 %
all assertions hold
```
